\section*{Cutoff frequency of a Schottky detector and what it means}

\section{Problem}

A Schottky diode is used as a detector of weak high-frequency signals. At its operating point it has a series resistance $R_s=5\ \Omega$ and a junction capacitance $C_j=10$ fF. The temperature is 300 K and the forward bias current is $I_0=10\ \mu$A.

\begin{enumerate}
\item The cutoff frequency $f_c$ is defined as the frequency at which the reactance of the junction capacitance equals the series resistance. Find it.
\item The signal comes from an ideal voltage source of fixed amplitude. At which frequency has the rectified current fallen to half its low-frequency value?
\item The signal is instead matched to the diode, so that the absorbed power is held fixed. At which frequency has the response halved now?
\end{enumerate}

The equivalent circuit is $R_s$ in series with the junction. The junction is $C_j$ in parallel with a small-signal resistance $R_j$. All elements are taken as independent of frequency. Signals vary as $e^{i\omega t}$ with $\omega=2\pi f$, and amplitudes are peak values.

\section{Hints}

\begin{enumerate}
\item The capacitance lies in parallel with the part of the diode that rectifies. Ask where the signal current goes when the frequency rises.
\item Work with the ratios $r=R_s/R_j$ and $x=\omega R_sC_j$. The junction resistance is the inverse slope of the exponential current law at the bias point.
\item A linear element produces no direct current from an alternating voltage. Expand the diode current to second order and average over a period.
\item For the last question, compare the power in $R_j$ with the power in $R_s$. Both carry the signal, but $R_j$ shares its current with the capacitance.
\end{enumerate}

\section{Solution}

\subsection{The cutoff frequency}

The reactance of the capacitance has magnitude $1/(\omega C_j)$. Setting it equal to $R_s$ at $\omega=2\pi f_c$ gives
\begin{equation}
\frac{1}{2\pi f_cC_j}=R_s
\quad\Longrightarrow\quad
f_c=\frac{1}{2\pi R_sC_j}.
\end{equation}
The product $R_sC_j$ is the time constant with which the capacitance charges through the series resistance:
\begin{align}
R_sC_j&=(5\ \Omega)(10\times10^{-15}\ \mathrm{F})=50\ \mathrm{fs},\\
f_c&=\frac{1}{2\pi\,(50\times10^{-15}\ \mathrm{s})}=3.18\times10^{12}\ \mathrm{Hz}\approx3.2\ \mathrm{THz}.
\end{align}
The factor $2\pi$ matters: $1/(R_sC_j)=2\times10^{13}\ \mathrm{s^{-1}}$ is an angular frequency.

\subsection{Response to a fixed source voltage}

Let $V$ be the source amplitude and $V_j$ the complex amplitude across the junction. The junction impedance is $Z_j=1/(1/R_j+i\omega C_j)$. The voltage divider gives
\begin{equation}
\frac{V_j}{V}=\frac{Z_j}{R_s+Z_j}=\frac{1}{1+R_s/Z_j}
=\frac{1}{1+r+ix},\qquad x=\frac{f}{f_c}.
\end{equation}
The last equality uses $R_s/Z_j=R_s/R_j+i\omega R_sC_j$. Taking the squared magnitude,
\begin{equation}
\left|\frac{V_j}{V}\right|^2=\frac{1}{(1+r)^2+x^2}.
\label{eq:divider}
\end{equation}

The rectified current follows from the diode law. Let $v$ be the deviation of the junction voltage from its bias value, and let $V_T=kT/q=25.85$ mV. For an ideal exponential diode whose bias current is far above its saturation current, the deviation of the current is
\begin{equation}
i(v)=I_0\left(e^{v/V_T}-1\right)
\approx\frac{I_0}{V_T}\,v+\frac{I_0}{2V_T^2}\,v^2 .
\end{equation}
The first coefficient is $1/R_j$, so
\begin{equation}
R_j=\frac{V_T}{I_0}=\frac{25.85\ \mathrm{mV}}{10\ \mu\mathrm{A}}=2585\ \Omega,
\qquad r=\frac{5}{2585}=0.00193.
\end{equation}

Write $v=v_0+|V_j|\cos(\omega t+\varphi)$, where $v_0$ is a small steady shift caused by rectification. The mean of the cosine is zero and the mean of its square is $1/2$. The term $v_0^2$ is of fourth order in the signal and is dropped. The mean extra current is therefore
\begin{equation}
\Delta I=\frac{v_0}{R_j}+\frac{I_0|V_j|^2}{4V_T^2}.
\end{equation}
The bias supply holds the total direct voltage fixed, and a capacitor carries no mean current in the steady state. Thus $\Delta I$ flows through $R_s$ and lowers the junction voltage: $v_0=-R_s\Delta I$. Inserting this and moving the term to the left,
\begin{equation}
(1+r)\,\Delta I=\frac{I_0|V_j|^2}{4V_T^2}
\quad\Longrightarrow\quad
\Delta I=\frac{I_0V^2}{4V_T^2}\,
\frac{1}{(1+r)\left[(1+r)^2+x^2\right]}.
\label{eq:rect}
\end{equation}
This is the leading order in $V/V_T$; it loses accuracy as the signal grows past 26 mV. At low frequency and with negligible $R_s$, the exact average exceeds it by 6\% at $V=V_T$ and by 28\% at $V=2V_T$.

The frequency appears only in the square bracket. The current halves when the bracket is twice its value at $x=0$:
\begin{equation}
(1+r)^2+x^2=2(1+r)^2
\quad\Longrightarrow\quad x=1+r,
\end{equation}
so the half-response frequency is $f_c(1+r)=3.19$ THz. It practically coincides with $f_c$ because $R_j\gg R_s$. In the opposite limit $R_j\ll R_s$ it would tend to $1/(2\pi R_jC_j)$: the capacitance then discharges mainly through the junction resistance.

The same current can be obtained without the expansion. The junction voltage obeys
\begin{equation}
C_j\frac{dv}{dt}=\frac{V\cos\omega t-v}{R_s}-I_0\left(e^{v/V_T}-1\right).
\end{equation}
A fourth-order Runge--Kutta integration for $V=1$ mV, averaged over one period after the transient has decayed, gives $\Delta I=3.71$ nA at $x=0.05$, 1.863 nA at $x=1$ and 0.746 nA at $x=2$. The ratio of the first two values is $1.863/3.71=0.502$. Equation (\ref{eq:rect}) gives the same ratio,
\begin{equation}
\frac{(1.00193)^2+0.05^2}{(1.00193)^2+1}=0.502.
\end{equation}
It differs slightly from one half because the reference point is not at zero frequency and because $r$ is not zero.

\subsection{Response at fixed absorbed power}

Let $I$ be the signal-current amplitude through the diode. The series resistance absorbs $|I|^2R_s/2$. The junction absorbs $|I|^2\,\mathrm{Re}\,Z_j/2$, all of it in $R_j$, since a capacitance absorbs no mean power. With
\begin{equation}
Z_j=\frac{R_j}{1+i\omega C_jR_j}
\quad\Longrightarrow\quad
\mathrm{Re}\,Z_j=\frac{R_j}{1+(\omega C_jR_j)^2},
\end{equation}
the share of the absorbed power that reaches $R_j$ is
\begin{equation}
\eta=\frac{\mathrm{Re}\,Z_j}{R_s+\mathrm{Re}\,Z_j}
=\frac{1}{1+r\left[1+(\omega C_jR_j)^2\right]}
=\frac{1}{1+r+x^2/r}.
\label{eq:share}
\end{equation}
The last step uses $\omega C_jR_j=x/r$. The power in the junction is $|V_j|^2/(2R_j)$, and the rectified current is proportional to $|V_j|^2$. At fixed absorbed power the response is therefore proportional to $\eta$.

At low frequency $\eta=1/(1+r)=0.998$. It halves when $x^2/r=1+r$, that is at
\begin{equation}
f=f_c\sqrt{r(1+r)}
=3.183\ \mathrm{THz}\times\sqrt{0.001934\times1.001934}=0.140\ \mathrm{THz}.
\end{equation}
At $f_c$ itself $\eta$ is only 0.0019.

The two answers differ by a factor of more than twenty because different quantities are held fixed. An ideal voltage source supplies whatever current the capacitance draws, and the loss in $R_s$ costs the response nothing until the voltage drop there becomes appreciable. With fixed power, each bit of heat in $R_s$ is taken from the junction. Well above its half-power point, equation (\ref{eq:share}) becomes
\begin{equation}
\eta\approx\frac{r}{x^2}=\frac{1}{\omega^2C_j^2R_sR_j}.
\end{equation}
It contains $C_j^2R_s$, not $C_jR_s$. Of two diodes with equal $f_c$ and equal $R_j$, the one with the smaller capacitance thus responds better in this regime. The cutoff frequency is a figure of merit and does not by itself fix the bandwidth of a receiver.

\subsection{Which capacitance belongs in the formula}

Charge held by traps can add to a capacitance measured slowly. Whether it does so at terahertz frequencies depends on how fast the traps release electrons. For a trap at depth $E_t$ below the conduction band, detailed balance with a non-degenerate electron gas gives the emission rate $\sigma_t\bar v N_c\,e^{-E_t/kT}$, with a degeneracy factor of one. Here $\sigma_t$ is the capture cross-section, $\bar v=\sqrt{8kT/\pi m^*}$ the mean thermal speed and $N_c=2(2\pi m^*kT/h^2)^{3/2}$ the effective density of states. The rate is largest for $E_t\to0$. With the GaAs mass $m^*=0.067$ electron masses and a rough $\sigma_t=10^{-15}\ \mathrm{cm^2}$, this limit divided by $2\pi$ is 2.9 GHz, a thousand times below $f_c$. Capture from an electron density $n$ adds $\sigma_t\bar v n$ to the relaxation rate, which less than doubles this bound while $n<N_c$. For such traps the capacitance to insert is the one with trap charge frozen. A much larger cross-section would raise the limit in proportion.

\section{Variation 1: a source with resistance, and a stray capacitance}

\textbf{Question.} The source is an antenna with a resistance $R_a=50\ \Omega$ and a fixed open-circuit voltage. Where does the response halve? What does a stray capacitance $C_p=5$ fF directly across the junction do to $f_c$?

\textbf{Solution.} The antenna resistance is in series with $R_s$, so $R=R_s+R_a=55\ \Omega$ replaces $R_s$ in equation (\ref{eq:divider}). The squared junction voltage halves when $\omega RC_j=1+R/R_j$. Dividing by $RC_j$,
\begin{equation}
\omega=\frac{1}{C_j}\left(\frac1R+\frac1{R_j}\right),
\qquad
f=\frac{1}{2\pi C_j}\,\frac{R+R_j}{RR_j}=0.296\ \mathrm{THz}.
\end{equation}
This is about one eleventh of $f_c$, as expected from the ratio $55/5$. An inductive matching element could cancel the capacitance in a band around one frequency; this circuit contains none.

The stray capacitance adds to $C_j$, so
\begin{equation}
f_c'=\frac{1}{2\pi R_s(C_j+C_p)}=\frac{10}{15}\,f_c=2.12\ \mathrm{THz}.
\end{equation}

\section{Variation 2: is the series resistance constant up to the cutoff?}

\textbf{Question.} The diode is made of n-type GaAs. Part of $R_s$ comes from an undepleted layer of thickness $L=100$ nm. How do the inertia of its electrons and its displacement current change the response at $f_c$?

\textbf{Data.} Rough typical values are a doping $N=2\times10^{17}\ \mathrm{cm^{-3}}$, a mobility $\mu=3500\ \mathrm{cm^2/Vs}$ and a relative permittivity 12.9, so $\varepsilon=12.9\,\varepsilon_0$.

\textbf{Contact area.} The area $S$ follows from the given current and capacitance. With band bending $\psi$ (in volts) and the conduction-band edge of the neutral layer $q\xi=15.9$ meV above the Fermi level (from Fermi statistics), thermionic emission over the full barrier and the depletion capacitance require
\begin{equation}
I_0=S\,\frac{4\pi qm^*k^2T^2}{h^3}\,e^{-(\psi+\xi)/V_T},\qquad
C_j=\frac{\varepsilon S}{W},\qquad
W=\sqrt{\frac{2\varepsilon(\psi-V_T)}{qN}} .
\end{equation}
The term $-V_T$ accounts for the electrons at the edge of the depletion layer. Solving numerically gives $\psi=0.182$ V, $W=33.4$ nm and $S=2.92\ \mu\mathrm{m}^2$. The low-frequency resistance of the layer is then
\begin{equation}
R_e=\frac{L}{qN\mu S}=3.05\ \Omega .
\end{equation}
The other $1.95\ \Omega$ is kept constant. The mean free path $\bar v\mu m^*/q$ is 55 nm, which is not small against $L$, so Ohm's law gives only an estimate of $R_e$. Image-force lowering of the barrier and tunnelling are left out here; together they would enlarge $S$ by roughly a sixth in a WKB estimate, and by about a tenth when quantum reflection at the metal is allowed for, and reduce $R_e$ accordingly.

\textbf{Impedance of the layer.} An electron of charge $-q$ obeys $m^*\dot u=-qE-m^*u/\tau$, with $\tau=\mu m^*/q=133$ fs. For $e^{i\omega t}$ this gives $u=-(q\tau/m^*)E/(1+i\omega\tau)$. The current density $-qNu$ plus the displacement current $i\omega\varepsilon E$ yields, with $\sigma_0=qN\mu$,
\begin{equation}
Z_e=\frac{R_e}{\dfrac{1}{1+i\omega\tau}+\dfrac{i\omega\varepsilon}{\sigma_0}} .
\end{equation}
Define the plasma frequency by $\omega_p^2=Nq^2/(m^*\varepsilon)$, so that $\sigma_0/\varepsilon=\omega_p^2\tau$, and let $s=\omega^2/\omega_p^2$. Multiplying numerator and denominator by $1+i\omega\tau$,
\begin{equation}
\frac{Z_e}{R_e}=\frac{1+i\omega\tau}{1-s+i\omega/(\omega_p^2\tau)} .
\end{equation}
Now multiply by the complex conjugate of the denominator. The real part of the new numerator is $(1-s)+\omega^2/\omega_p^2=1$, hence
\begin{align}
\mathrm{Re}\,Z_e&=\frac{R_e}{D},\qquad
D=(1-s)^2+\frac{s}{(\omega_p\tau)^2},\\
\mathrm{Im}\,Z_e&=\frac{R_e\,\omega\tau}{D}\left[1-s-\frac{1}{(\omega_p\tau)^2}\right].
\end{align}

\textbf{Numbers.} The plasma frequency is $\omega_p/2\pi=4.32$ THz, not far above $f_c$, and $\omega\tau=2.67$ at $f_c$. There $\mathrm{Re}\,Z_e=4.0\,R_e$. The total series resistance rises from $5\ \Omega$ to $14.1\ \Omega$, and an inductive reactance of $12.4\ \Omega$ appears. The capacitive reactance is $-5\ \Omega$ at $f_c$. Neglecting $R_j$,
\begin{equation}
\left|\frac{V_j}{V}\right|^2\approx\frac{5^2}{14.1^2+(12.4-5)^2}=0.099,
\end{equation}
and 0.098 with $R_j$ included, against 0.499 for constant $R_s$. A numerical root search puts the half-response frequency for an ideal voltage source at 2.54 THz, 20\% below the constant-element value. The response does not fall steadily to that point. The inductive reactance of the layer first cancels part of the capacitive reactance, and $|V_j/V|^2$ rises to a maximum of about 1.44 near 1.6 THz. These figures depend on the model beyond their first or second digit. An area larger by a sixth moves the half-response frequency to 2.62 THz, the maximum to 1.34 and the value at $f_c$ to 0.127. Giving the other $1.95\ \Omega$ the inertia factor $1+i\omega\tau'$ of the heavily doped layer described below ($\tau'=57$ fs, $\omega\tau'=1.1$ at $f_c$) gives 2.49 THz, 1.73 and 0.085 instead.

\textbf{Comparison with real diodes.} The doping, the mobility and a contact about $2\ \mu$m across are in the range of GaAs diodes for high frequencies, and the 10 fF apply at forward bias. At zero bias, where capacitances are usually quoted, the same contact would have between 4 and 5 fF for a barrier height of 0.7 to 1.0 eV (4.7 to 5.7 fF if the area is larger by a sixth). Besides a constant $R_s$, a real diode breaks the assumption of an instantaneous current law. In the parabolic barrier, and without scattering, an electron turned back just below the top stays in the depletion layer for $\pi W\sqrt{m^*/[2q(\psi-V_T)]}=116$ fs, and one that just clears the top crosses in half that time. At $f_c$, $\omega$ times these times is 2.3 and 1.2, so the rectified current there may differ from equation (\ref{eq:rect}) by an amount not calculated here. In the heavily doped layer below (rough values $5\times10^{18}\ \mathrm{cm^{-3}}$ and $1500\ \mathrm{cm^2/Vs}$) the skin depth $\sqrt{2/(\omega\mu_0\sigma)}$, estimated with the static conductivity $\sigma$, is $0.81\ \mu$m at $f_c$. This is comparable with the contact radius of $0.96\ \mu$m, so the current distribution there also changes with frequency. Tunnelling has the characteristic energy $\hbar\omega_p/2=8.9$ meV, about a third of $kT$; it alters the current law, $R_j$ and the area estimated above, but with $R_s$ and $C_j$ given none of these enters $f_c$. The value 3.2 THz therefore ranks the diode by its low-frequency $R_s$ and $C_j$; for this example, with an ideal voltage source, the layer model above puts the half-response frequency below it.
